# Why a chopped probe can misjudge total photocurrent per photon

**Q:** I want to etch n-type GaN photoelectrochemically in dilute KOH under steady 325 nm light at 10 mW/cm². To find the quantum efficiency under working conditions, I would leave that light on, add a weak chopped beam of the same wavelength, and read the chopped current with a lock-in amplifier. Electrons per probe photon, times the total photon flux, must then give the total photocurrent. A photon is a photon, whichever lamp it comes from.

**A:** The photons are alike, but your measurement asks what happens when a few are added to many. The current asks what all of them achieve together. Let $\Phi$ be the incident photon flux and $j(\Phi)$ the steady photocurrent density, with the dark current subtracted so that $j(0)=0$. Potential, electrolyte and stirring stay fixed. There are two efficiencies:

$$Y=\frac{j}{q\Phi},\qquad D=\frac1q\frac{dj}{d\Phi}.$$

$Y$ is the total photocurrent per photon. $D$ is what a weak probe gives if it is chopped slowly enough for the surface to settle in each half-cycle. On a plot of $j$ against $\Phi$, $Y$ belongs to the line from the origin to the working point, and $D$ to the tangent there.

**Q:** When do the two agree?

**A:** Divide one by the other:

$$\frac DY=\frac{\Phi}{j}\frac{dj}{d\Phi}=\frac{d\ln j}{d\ln\Phi}.$$

If they agree throughout a range of intensity, then $dj/d\Phi=j/\Phi$, so

$$\frac{d}{d\Phi}\left(\frac j\Phi\right)=\frac1\Phi\left(\frac{dj}{d\Phi}-\frac j\Phi\right)=0,$$

and $j$ is proportional to $\Phi$ in that range. At a single intensity they can also agree by coincidence, where the tangent happens to pass through the origin.

**Q:** Suppose my photocurrent follows a power law, $j=C\Phi^m$ with $m=0.6$, and is 0.70 mA/cm² at the working point. How large is the discrepancy?

**A:** Differentiation gives $dj/d\Phi=mC\Phi^{m-1}=mj/\Phi$, hence

$$D=mY.$$

A 325 nm photon carries 3.815 eV, so 10 mW/cm² is $1.636\times10^{16}$ photons/(cm² s). One electron per photon would give 2.621 mA/cm². Therefore

$$Y=\frac{0.70}{2.621}=0.267,\qquad D=0.6\times0.267=0.160.$$

Your procedure predicts $0.160\times2.621=0.42$ mA/cm², which is 40 % below the true current. Neither the lock-in nor the lamp calibration is at fault.

**Q:** Then I'll use a stronger probe. Surely that brings the reading towards $Y$?

**A:** Towards the $Y$ of a different intensity. Let the probe have flux $\varepsilon\Phi$ while it is on. With slow chopping the current is a two-level wave in step with the light, so the ratio of their fundamentals is the ratio of their steps:

$$\frac{D_\varepsilon}{Y}=\frac{C\Phi^m[(1+\varepsilon)^m-1]}{\varepsilon\Phi}\,\frac{\Phi}{C\Phi^m}=\frac{(1+\varepsilon)^m-1}{\varepsilon}.$$

For small $\varepsilon$, insert $(1+\varepsilon)^m=1+m\varepsilon+\tfrac12m(m-1)\varepsilon^2+\dots$:

$$\frac{D_\varepsilon}{Y}\simeq m\left[1+\frac{(m-1)\varepsilon}{2}\right].$$

If the power law holds up to the combined intensity, the ratio at $m=0.6$ is 0.599 for a probe of 1 % of the bias, 0.589 for 10 %, 0.516 for an equal probe and 0.32 for a probe ten times the bias. It moves away from one, because the stronger probe drives the surface to intensities where each photon yields less.

The fair comparison for a dominant probe is the total efficiency with both beams on, $Y(1+\varepsilon)^{m-1}$. For $\varepsilon=10$ that is $11^{-0.4}Y=0.383Y$, and the reading is $0.3215/0.383=0.84$ of it. This second ratio tends to one as $\varepsilon\to\infty$, when the bias no longer matters. The simple way to get $Y$ is to block and unblock the whole beam slowly, with no bias left on.

**Q:** Where do the photons go? If the surface collects a hole for each probe photon, I don't see how its contribution can shrink.

**A:** The probe also increases the loss suffered by holes made by the bias light. Let a fraction $\eta$ of incident photons deliver a hole to the surface, and let $R$ be the rate per area at which surface holes recombine. In steady state $j/q=\eta\Phi-R$, so

$$Y=\eta-\frac R\Phi,\qquad D=\eta-\frac{dR}{d\Phi}$$

for constant $\eta$. The total efficiency contains the average loss per photon, and the probe sees the marginal loss.

A minimal model makes this explicit. Let $p$ be the number of stored surface holes per area, $k_t$ their transfer constant to the etching reaction, and $k_2p^2$ a loss that grows with the square of their density:

$$\frac{dp}{dt}=\eta\Phi-k_tp-k_2p^2.$$

The square law is a phenomenological choice, not a claim about the recombination mechanism on GaN. In steady state $j=qk_tp$. With $x=k_2p/k_t$, the ratio of loss to transfer,

$$Y=\eta\,\frac{k_tp}{k_tp+k_2p^2}=\frac{\eta}{1+x}.$$

For the slope, the balance gives $\eta\,d\Phi=(k_t+2k_2p)\,dp$, while $dj/q=k_t\,dp$. Thus

$$D=\frac{\eta k_t}{k_t+2k_2p}=\frac{\eta}{1+2x},\qquad m=\frac DY=\frac{1+x}{1+2x}.$$

The factor 2 comes from differentiating $p^2$. The exponent falls from 1 when loss is negligible towards 1/2 when it dominates.

**Q:** What does this say about my numbers?

**A:** Solve for $x$. From $m+2mx=1+x$ follows $x(2m-1)=1-m$, so

$$x=\frac{1-m}{2m-1}=\frac{0.4}{0.2}=2,\qquad \eta=(1+x)Y=3\times0.267=0.80.$$

Of every three collected holes, one etches and two are lost. Of three additional holes, only $3/(1+2x)=0.6$ of a hole's worth of extra etching results.

In this model the power law is a local tangent on a log-log plot. The exponent is 0.64 at half the light and 0.57 at double. If the law with $m=0.6$ is extended to those intensities, the model current lies about 1 % below it at both, relative to the power law. Over this fourfold range the current alone would hardly reveal the changing exponent.

The pure law must also fail in weak light. It gives $Y\propto\Phi^{-0.4}$, which would exceed the collected fraction $\eta=3Y$ of the working point below $(1/3)^{1/0.4}=0.064$ of the present intensity. The kinetic model instead approaches a linear law as the light goes to zero, with $Y$ and $D$ both tending to $\eta$.

**Q:** How slow must the chopper be? My lock-in works better at a few kilohertz.

**A:** That choice can change the sign of the error, so we need the dynamic response. The external circuit counts electrons reaching the back contact. Each collected hole sends one there, and each recombination event takes one back:

$$\frac{j_{\rm ext}}q=\eta\Phi-k_2p^2.$$

This holds when the space-charge capacitance is far below that of the Helmholtz layer, so that nearly all the stored hole charge is balanced by ions on the solution side. In steady state it equals $k_tp$. During a transient it also includes the charging of the surface.

Add a small modulation $\Phi_1e^{i\omega t}$, with responses $p_1$ and $j_1$, and keep first-order terms:

$$i\omega p_1=\eta\Phi_1-(k_t+2k_2p)p_1,\qquad \frac{j_1}{q}=\eta\Phi_1-2k_2p\,p_1.$$

The first equation gives $p_1=\eta\Phi_1/(k_t+2k_2p+i\omega)$. Inserting it in the second,

$$H(\omega)=\frac{j_1}{q\Phi_1}=\eta\left[1-\frac{2k_2p}{k_t+2k_2p+i\omega}\right]=\eta\,\frac{k_t+i\omega}{k_t+2k_2p+i\omega}.$$

At low frequency $H=\eta/(1+2x)=D$. At high frequency $H\to\eta$: the stored hole density cannot follow the light, so the recombination rate is not modulated, and the lock-in reports collection. That includes holes which will later be lost.

**Q:** So the reading rises from below $Y$ to above it. It must pass through the right value somewhere.

**A:** Its magnitude does. Put $u=\omega/k_t$ and require $|H|=Y$:

$$\frac{1+u^2}{(1+2x)^2+u^2}=\frac1{(1+x)^2}.$$

Cross-multiplying and collecting $u^2$ gives

$$u^2[(1+x)^2-1]=(1+2x)^2-(1+x)^2.$$

The left bracket is $x(2+x)$ and the right side is $x(2+3x)$, so

$$u^2=\frac{2+3x}{2+x},$$

which is 2 for $x=2$. Choose $k_t=10^4$ s⁻¹. The crossing is then at $\sqrt2\times10^4/(2\pi)=2251$ Hz.

I tested the linear formula by integrating the nonlinear rate equation in time, with a square-wave probe of 0.1 % of the bias:

- at 10 Hz the magnitude is 0.160, which is $D$;
- at 2251 Hz it is 0.267, equal to $Y$, but the current leads the light by 39°;
- at 50 kHz it is 0.79, close to $\eta=0.80$.

The agreement at 2251 Hz is no calibration. Its frequency depends on $k_t$ and $x$, which you don't know beforehand. A frequency sweep is useful instead: a low-frequency plateau identifies $D$ if it agrees with the slope of the steady current. In the same calculation, chopping the whole beam from darkness at 10 Hz gave 0.267, the total efficiency. There each half-cycle lasts 50 ms, against a transfer time $1/k_t$ of 0.1 ms. Whether 10 Hz is slow depends on $k_t$: for $k_t=100$ s⁻¹ and the same $x$, the weak-probe reading at 10 Hz would lie 17 % above $D$.

**Q:** Can I still use weak-probe data to obtain the total current?

**A:** Yes, if you measure $D$ at many bias levels, starting from darkness. Since $j(0)=0$,

$$j(\Phi)=q\int_0^\Phi D(\Phi')\,d\Phi'.$$

Your original procedure replaced the whole integrand by its value at the upper end. For the kinetic model, eleven equally spaced levels and the trapezoidal rule give 0.717 mA/cm², about 2.5 % above the true value.

The sign of this error can be traced. With $s$ the light and $v$ the hole density, both relative to the working point, the balance for $x=2$ is $v+2v^2=3s$, so $1+4v=\sqrt{1+24s}$. The slope efficiency is

$$D=\frac{\eta}{1+4v}=\frac{\eta}{\sqrt{1+24s}}.$$

This curve is convex, so the straight segments of the trapezoidal rule lie above it. It is steepest near darkness, where extra bias levels are most useful.

**Q:** And if I scan the probe's wavelength under white bias light, then integrate over the lamp spectrum?

**A:** The same factor appears under a definite condition. Suppose wavelength $i$ has lamp flux $\Phi_i$ and a fixed collected fraction $c_i$, and the current depends only on the total collected flux $G=\sum_i c_i\Phi_i$. Write $j=F(G)$. Then $qD_i=c_iF'(G)$, and

$$q\sum_iD_i\Phi_i=F'(G)\sum_ic_i\Phi_i=G\,F'(G)=mj,$$

where $m$ is the local exponent when the whole lamp is dimmed or brightened. I tried three lines with photon shares 0.2, 0.3 and 0.5 and relative collection 0.9, 0.6 and 0.8, using the kinetic model at your working point. The integrated spectrum gave 0.600 of the true current. Integration over wavelength does not replace integration over intensity.

**Q:** If the current rises faster than the light, does the probe overestimate the efficiency?

**A:** Yes: $m>1$ gives $D>Y$. One way to get there is a first-order loss $k_1p$ with a second-order transfer $k_np^2$. Redefine $x$ for this case as transfer over loss, $x=k_np/k_1$. Per collected hole,

$$Y=\frac{k_np^2}{k_1p+k_np^2}=\frac{x}{1+x},\qquad D=\frac{2k_np}{k_1+2k_np}=\frac{2x}{1+2x}.$$

At $x=1$ these are 0.50 and 0.67. In this model $D$ stays below one.

**Q:** Then a probe efficiency above one would prove current multiplication?

**A:** It would not. Take $\eta=1$ and a local power law with $m=1.5$ and $Y=0.8$. Then $D=1.2$, though fewer electrons flow than photons arrive. The relation $D=\eta-dR/d\Phi$ states the requirement: the absolute loss must fall as light is added. Here 1 % more light changes the loss by $0.01(1-1.2)=-0.002$ per original photon. The probe rescues some holes made by the bias light. Such a law can hold over a limited range only, since $Y$ grows as $\Phi^{0.5}$ and would eventually exceed one.

**Q:** Back to GaN. What happens if I set the etching time from the chopped reading?

**A:** Assume that all photocurrent goes into etching, at three holes per GaN unit. Rough lattice constants give 0.02285 nm³ per unit, and the true current removes

$$\frac{0.70\times10^{-3}}{3\times1.602\times10^{-19}}=1.46\times10^{15}\ \text{units/(cm² s)},$$

or 14.6 units/(nm² s). Multiplied by the unit volume and by 60 s, this is 20 nm/min. The value from $D$ is 12 nm/min.

For a 200 nm recess you would therefore allow 16.7 min instead of 10.0 min. With the rate constant throughout, you would remove $200/0.6=333$ nm, an excess of 67 % of the intended depth.

**Q:** How close is this to a real GaN cell?

**A:** The light level and an etch rate of tens of nanometres per minute are, roughly, in the practical range. The exponent, $k_t$ and the square-law loss are chosen, and must be measured for a given surface, potential and electrolyte. The inferred $\eta=0.80$ rests on the square law and on fixed band edges. A depletion-layer estimate with rough optical and transport values gives a similar size, 0.78 for 1 V of band bending and 0.69 for 0.3 V, with an absorption depth of 80 nm and a hole diffusion length of 100 nm. Diffusion lengths of 30 to 300 nm spread these over 0.70 to 0.84 and 0.56 to 0.79, and none of this confirms the loss law. One assumption that cannot hold exactly is that of fixed band edges. The stored density is $p=j/(qk_t)=4.4\times10^{11}$ cm⁻², which across a Helmholtz capacitance of 20 µF/cm² shifts them by 3.5 mV. To see how much this can matter, keep the square law and let its loss constant be proportional to the surface electron density. The constant then varies as the exponential of this shift over $kT/q=25.7$ mV. With its working-point value held fixed, $Y$ is unchanged but $m$ moves from 0.60 to 0.57, and $D$ from 0.160 to 0.152. A slower transfer constant would store more charge and enlarge the effect. Real cells may also spend part of the current on oxygen evolution. If that were a quarter, the true rate would be 15 nm/min, while the ratio $D/Y$ for the current would remain the same.

**Q:** Could the cell itself distort the measurement?

**A:** For these values, mainly through the ohmic drop, provided the loss depends on the band bending. With a donor density of 10¹⁷ cm⁻³ and 1 V of band bending, the space-charge capacitance is 0.4 % of the Helmholtz value, as the current formula requires. At 1 V, however, thermal electrons at the surface are far too few to cause the loss assumed here. If they are its source, the band bending must be nearer 0.3 to 0.4 V, for capture cross-sections of 10⁻¹⁵ to 10⁻¹³ cm². The capacitance ratio is then still below 1 %. With 10 Ω cm² in series, the circuit corner is near 200 kHz at 1 V and between 100 and 130 kHz at the smaller bending. At 1 V this filtering alone lowers the 50 kHz reading by 3 %. The steady ohmic drop is 7 mV. Unless the potentiostat compensates for it, it reduces the band bending just as the band-edge shift does. If the loss constant follows the sum of the two, 10.5 mV, in the same exponential way, the logarithmic slope of the loss against $p$ at the working point is $2+10.5/25.7=2.41$ instead of 2. With $x=2$ and $Y$ unchanged, this gives $m=3/(1+2\times2.41)=0.52$. Conversely, a measured $m=0.6$ with this slope would mean $x=0.4/(0.6\times2.41-1)=0.90$ and $\eta=1.90\times0.267=0.51$, so the inferred collection depends strongly on the loss law. Simple capture of thermal electrons by stored holes would be first order in $p$. The slope would then be 1.41, and $x=2$ would give $m=3/(1+2\times1.41)=0.79$. Since $(1+x)/(1+1.41x)$ stays above $1/1.41=0.71$ for any $x$, simple capture with these shifts cannot produce $m=0.6$. The ohmic drop also acts at high frequency, because it follows the current even when the stored hole density cannot. For $x=2$ and $\eta=0.80$ the loss is then still modulated, and the reading tends to about $\eta/(1+2\times7/25.7)=0.52$ instead of 0.80, before the circuit's own filtering. With the filtering included, the reading peaks near 0.50. For a loss that follows the band bending in this way, the fast reading gives the collected fraction only when this drop is compensated or negligible. A loss independent of band bending would leave only the filtering, and the reading would peak at 0.74 to 0.77. Diffusion of hydroxide from 0.1 mol/L KOH through a 0.1 mm layer could support roughly 30 to 40 mA/cm², so supply is not the limit here. The limit scales with concentration over layer thickness: at 0.005 mol/L and 0.5 mm it is about 0.36 mA/cm², below the working current. A more dilute electrolyte, a more resistive cell or a thicker stagnant layer would therefore need a new estimate. The remaining sizes are in the numerical output.

**Q:** Then what should I measure before trusting the chopped value?

**A:** Measure the steady photocurrent at several intensities around the working point. Its logarithmic slope is the factor between $D$ and $Y$, provided the probe is weak, slowly chopped and collected like the bias light. For the etching time, use the steady current itself, with the fraction that goes into etching. Keep the chopped value for the question it answers: how much the current changes when the lamp changes a little.

## Computed values

```
wavelength 325 nm; power 10 mW/cm2
photon energy 3.815 eV
photon flux 1.636e+16 1/(cm2 s)
current for one electron per photon 2.621 mA/cm2
photocurrent 0.70 mA/cm2; exponent m 0.60
total efficiency Y 0.2670
slope efficiency D 0.1602
current inferred from D 0.420 mA/cm2
probe/bias 0.01: measured/Y 0.5988
probe/bias 0.1: measured/Y 0.5885
probe/bias 1: measured/Y 0.5157
probe/bias 10: measured/Y 0.3215
k_t 10000 1/s; loss/transfer x 2.000
inferred collection eta 0.8011
stored holes p 4.369e+11 1/cm2
loss constant k_2 4.578e-08 cm2/s
model exponent at half light 0.639
model exponent at double light 0.571
model minus power law, half light -1.27 %
model minus power law, double light -1.04 %
slope integral / true current 1.000000
11-level trapezoid current 0.717 mA/cm2
three-line spectral sum / true current 0.6000
chop 10.0 Hz: magnitude 0.1602, phase 0.29 deg
chop 2250.8 Hz: magnitude 0.2670, phase 38.95 deg
chop 50000.0 Hz: magnitude 0.7916, phase 7.22 deg
whole beam chopped at 10 Hz: magnitude 0.2670
relaxation corner 7958 Hz
second-order transfer, x=1: Y 0.5000, D 0.6667
power law m 1.5, Y 0.8: D 1.2000
its loss change for 1 % more light -0.00203 per photon
GaN formula-unit volume 0.02285 nm3
etch rate true 19.96 nm/min; from D 11.98 nm/min
time for 200 nm: true 10.02 min; from D 16.70 min
depth after the time from D 333.3 nm
Helmholtz capacitance 20 uF/cm2; T 298.15 K
band-edge shift 3.50 mV; kT/q 25.69 mV
exponent with band-edge feedback 0.569
donors 1e+17 1/cm3; band bending 1.0 V
depletion width 99.7 nm; peak field 0.201 MV/cm
space-charge/Helmholtz capacitance 0.00399
cell resistance 10 ohm cm2; ohmic drop 7.0 mV
RC corner 199 kHz; factor at 50 kHz 0.970
reflection 0.111; estimated eta 0.775
hydroxide-limited current 36.2 mA/cm2
heating by the light 0.083 K
```
